# The Bethe Sum Rule for Oscillator Strengths at Every Momentum Transfer: verification in Python

```python
"""Bethe sum rule: sum_n f_n(q) = N at every momentum transfer q, where
f_n(q) = 2 m (E_n - E_0) |<n| sum_j exp(i q.r_j) |0>|^2 / (hbar q)^2.
N: number of electrons; n: all final states, bound and continuum;
the Hamiltonian is p^2/2m plus a local potential and local repulsion.
Hartree atomic units inside; printed values carry their own units.
Tests: symbolic commutator, interacting electrons in one dimension, and
a copper atom (local exchange-only Kohn-Sham) with explicit final states.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.linalg import eigh
from scipy.special import eval_legendre, roots_jacobi, spherical_jn

BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
C_AU = 1 / const.fine_structure

# ---- symbolic double commutator, two electrons, arbitrary interaction ----
z1, z2, qs = sp.symbols("z1 z2 q", real=True)
psi = sp.Function("psi")(z1, z2)
U = sp.Function("U")(z1, z2)
rho_s = sp.exp(sp.I * qs * z1) + sp.exp(sp.I * qs * z2)
rho_dag = sp.exp(-sp.I * qs * z1) + sp.exp(-sp.I * qs * z2)


def ham(g):
    return -(sp.diff(g, z1, 2) + sp.diff(g, z2, 2)) / 2 + U * g


def inner(g):
    return ham(rho_s * g) - rho_s * ham(g)


double = rho_dag * inner(psi) - inner(rho_dag * psi)
assert sp.simplify(sp.expand(double - 2 * qs**2 * psi)) == 0


# ---- one-dimensional models on a Fourier grid ----
def fourier_grid(n, half_width):
    dx = 2 * half_width / n
    x = (np.arange(n) - n / 2 + 0.5) * dx
    p = 2 * np.pi * np.fft.fftfreq(n, dx)
    waves = np.exp(1j * np.outer(x, p)) / np.sqrt(n)
    return x, p, waves


def kinetic(waves, energy_of_p):
    return ((waves * energy_of_p) @ waves.conj().T).real


def well(x):
    return 0.5 * x**2 + 0.3 * x**3 + 0.1 * x**4


def strength_sum(energies, states, density_operator, q):
    amp = states.T @ (density_operator * states[:, 0])
    return np.sum(2 * (energies - energies[0]) * abs(amp)**2) / q**2


# two electrons, with and without repulsion
x, p, waves = fourier_grid(36, 6.2)
one = kinetic(waves, p**2 / 2) + np.diag(well(x))
eye = np.eye(len(x))
h_free = np.kron(one, eye) + np.kron(eye, one)
xa, xb = np.repeat(x, len(x)), np.tile(x, len(x))
pair_q = (0.5, 3.0)
pair_sum, pair_static = {}, {}
for repulsion in (0.0, 3.0):
    h_pair = h_free + np.diag(repulsion * np.exp(-(xa - xb)**2))
    e_pair, v_pair = eigh(h_pair)
    for q in pair_q:
        rho = np.exp(1j * q * xa) + np.exp(1j * q * xb)
        pair_sum[repulsion, q] = strength_sum(e_pair, v_pair, rho, q)
        pair_static[repulsion, q] = np.sum(abs(rho)**2 * v_pair[:, 0]**2)
        assert abs(pair_sum[repulsion, q] - 2) < 1e-4
assert abs(pair_static[3.0, 0.5] - pair_static[0.0, 0.5]) > 0.01

# one electron with a nonlocal potential: the rule must fail as predicted
x, p, waves = fourier_grid(100, 8.0)
g = np.exp(-(x - 0.5)**2)
g /= np.linalg.norm(g)
q_test = 1.0
kick = np.exp(1j * q_test * x)
h_nl = kinetic(waves, p**2 / 2) + np.diag(well(x)) + np.outer(g, g)
e_nl, v_nl = eigh(h_nl)
nonlocal_sum = strength_sum(e_nl, v_nl, kick, q_test)
ground = v_nl[:, 0]
nonlocal_shift = 2 / q_test**2 * (abs(g @ (kick * ground))**2
                                  - (g @ ground)**2)
assert abs(nonlocal_sum - 1 - nonlocal_shift) < 1e-7
assert abs(nonlocal_shift) > 0.01

# one electron with relativistic kinetic energy: leading shift of the sum
c_test = 30.0
t_rel = c_test * np.sqrt(p**2 + c_test**2) - c_test**2
e_rel, v_rel = eigh(kinetic(waves, t_rel) + np.diag(well(x)))
rel_sum = strength_sum(e_rel, v_rel, kick, q_test)
p2_mean = np.sum(p**2 * abs(waves.conj().T @ v_rel[:, 0])**2)
rel_lead = -(q_test**2 + 6 * p2_mean) / (4 * c_test**2)
assert abs((rel_sum - 1) / rel_lead - 1) < 0.03
# the same shift averaged over directions in three dimensions (c = 1)
p3, q3 = 0.02, 0.01
cosines, cos_w = np.polynomial.legendre.leggauss(20)


def t_unit(p_squared):
    return np.sqrt(1 + p_squared) - 1


second = (t_unit(p3**2 + q3**2 + 2 * p3 * q3 * cosines)
          + t_unit(p3**2 + q3**2 - 2 * p3 * q3 * cosines)
          - 2 * t_unit(p3**2))
shift3 = np.sum(cos_w * second) / 2 / q3**2 - 1
assert abs(shift3 / (-(q3**2 + 10 / 3 * p3**2) / 4) - 1) < 0.01

# ---- copper atom: radial spectral grid ----
ORDER, SCALE, R_MAX, L_FINAL = 220, 5.0, 30.0, 80
nodes = np.concatenate(([-1.0], roots_jacobi(ORDER - 1, 1, 1)[0], [1.0]))
leg = eval_legendre(ORDER, nodes)
w = 2 / (ORDER * (ORDER + 1) * leg**2)
gap = nodes[:, None] - nodes[None, :]
np.fill_diagonal(gap, 1.0)
deriv = leg[:, None] / (leg[None, :] * gap)
np.fill_diagonal(deriv, 0.0)
deriv -= np.diag(deriv.sum(axis=1))
alpha = 2 * SCALE / R_MAX
r_all = SCALE * (1 + nodes) / (1 - nodes + alpha)
jac = SCALE * (2 + alpha) / (1 - nodes + alpha)**2
stiff = ((deriv.T * (w / jac)) @ deriv)[1:-1, 1:-1]
r, vol = r_all[1:-1], (w * jac)[1:-1]
root_vol = np.sqrt(vol)
stiff = stiff / np.outer(root_vol, root_vol)
stiff = (stiff + stiff.T) / 2
poisson = np.linalg.inv(stiff)

Z = 29
# (name, l, index within l, electrons)
shells = [("1s", 0, 0, 2), ("2s", 0, 1, 2), ("2p", 1, 0, 6), ("3s", 0, 2, 2),
          ("3p", 1, 1, 6), ("3d", 2, 0, 10), ("4s", 0, 3, 1)]
assert sum(s[3] for s in shells) == Z


def radial_h(l, v):
    return stiff / 2 + np.diag(v + l * (l + 1) / (2 * r**2))


v_eff = -(1 + (Z - 1) / (1 + r / 0.45)**2) / r
for iteration in range(200):
    low = [eigh(radial_h(l, v_eff), subset_by_index=[0, 3])
           for l in range(3)]
    n_r = sum(occ * low[l][1][:, k]**2 for _, l, k, occ in shells) / vol
    v_h = poisson @ (root_vol * n_r / r) / root_vol / r + Z / R_MAX
    dens = n_r / (4 * np.pi * r**2)
    v_x = -(3 * dens / np.pi)**(1 / 3)
    v_out = -Z / r + v_h + v_x
    residual = np.max(abs(r * (v_out - v_eff)))
    if residual < 1e-6:
        break
    v_eff = 0.7 * v_eff + 0.3 * v_out
assert residual < 1e-6

t_total = 0.0
for _, l, k, occ in shells:
    c = low[l][1][:, k]
    t_total += occ * (c @ (stiff @ c) / 2
                      + np.sum(c**2 * l * (l + 1) / (2 * r**2)))
v_total = np.sum(vol * n_r * (-Z / r + v_h / 2 + 0.75 * v_x))
virial = -v_total / t_total
assert abs(virial - 2) < 1e-5

# ---- copper atom: generalized oscillator strengths, all final orbitals ----
q_nm = np.array([1.0, 10.0, 30.0, 100.0])
q_au = q_nm * BOHR_NM
spectra = [eigh(radial_h(l, v_eff)) for l in range(3)]
ang_x, ang_w = np.polynomial.legendre.leggauss(100)
leg_tab = eval_legendre(np.arange(L_FINAL + 3)[:, None], ang_x[None, :])
full = np.zeros((len(q_au), len(shells)))
blocked = np.zeros_like(full)
dipole = np.zeros(len(q_au))
to_bound = np.zeros(len(q_au))
for lf in range(L_FINAL + 1):
    e_f, v_f = spectra[lf] if lf < 3 else eigh(radial_h(lf, v_eff))
    vacancy = np.ones(len(e_f))
    for _, l, k, occ in shells:
        if l == lf:
            vacancy[k] = 1 - occ / (2 * (2 * l + 1))
    for iq, q in enumerate(q_au):
        for s, (_, l, k, occ) in enumerate(shells):
            e_i, c_i = spectra[l][0][k], spectra[l][1][:, k]
            for L in range(abs(l - lf), l + lf + 1, 2):
                three_j_sq = 0.5 * np.sum(
                    ang_w * leg_tab[l] * leg_tab[L] * leg_tab[lf])
                amp = v_f.T @ (spherical_jn(L, q * r) * c_i)
                f = (occ * 2 * (e_f - e_i) / q**2 * (2 * lf + 1)
                     * (2 * L + 1) * three_j_sq * amp**2)
                full[iq, s] += f.sum()
                blocked[iq, s] += f @ vacancy
                to_bound[iq] += np.sum((f * vacancy)[e_f < 0])
                if L == 1:
                    dipole[iq] += f.sum()

occupations = np.array([s[3] for s in shells])
assert np.max(abs(full - occupations)) < 1e-3
assert np.max(abs(full.sum(axis=1) - Z)) < 1e-3
assert np.max(abs(blocked.sum(axis=1) - Z)) < 1e-3
assert np.max(abs(blocked[0] - occupations)) > 0.05
dipole_density = np.zeros(len(q_au))
for iq, q in enumerate(q_au):
    arg = q * r
    grad_sq = (spherical_jn(1, arg, derivative=True)**2
               + 2 * spherical_jn(1, arg)**2 / arg**2)
    dipole_density[iq] = np.sum(vol * n_r * 3 * grad_sq)
assert np.max(abs(dipole - dipole_density)) < 1e-3
assert dipole[0] > 0.95 * Z and dipole[-1] < 0.9 * Z

# ---- beam kinematics; leading shift from relativistic kinetic energy ----
beam_ev = 50e3
rest_ev = const.m_e * const.c**2 / const.e
hbar_c = const.hbar * const.c / const.e * 1e9
k_beam = np.sqrt(beam_ev * (beam_ev + 2 * rest_ev)) / hbar_c
angle = 2e3 * np.arcsin(q_nm / (2 * k_beam))
recoil = q_au**2 / 2 * HARTREE_EV
max_loss = (beam_ev + rest_ev
            - np.sqrt(((k_beam - q_nm) * hbar_c)**2 + rest_ev**2))
shift_core = -5 * t_total / (3 * C_AU**2)
shift_q = -Z * q_au**2 / (4 * C_AU**2)

print("TWO ELECTRONS IN A WELL (model, atomic units)")
for q in pair_q:
    for rep in (0.0, 3.0):
        print(f"q={q:.1f}, repulsion={rep:.1f}: sum={pair_sum[rep, q]:.6f}, "
              f"<rho^+ rho>={pair_static[rep, q]:.4f}")
print(f"One electron, nonlocal potential, q={q_test:.1f}: "
      f"sum={nonlocal_sum:.5f}, predicted={1 + nonlocal_shift:.5f}")
print("COPPER ATOM, local exchange-only Kohn-Sham")
print(f"Electrons: {Z}; sphere radius: {R_MAX * BOHR_NM:.3f} nm; "
      f"highest final l: {L_FINAL}")
print(f"Total kinetic energy: {t_total * HARTREE_EV / 1e3:.2f} keV")
print(f"Virial ratio -V/T: {virial:.7f}")
for name, l, k, occ in shells:
    print(f"Orbital {name}: {occ} electrons, "
          f"energy {spectra[l][0][k] * HARTREE_EV:.1f} eV")
print(f"Beam energy: {beam_ev / 1e3:.0f} keV; "
      f"wave number: {k_beam:.1f} nm^-1")
for i, q in enumerate(q_nm):
    print(f"q = {q:.0f} nm^-1 (q a0 = {q_au[i]:.4f})")
    print(f"  angle (loss neglected) {angle[i]:.2f} mrad; "
          f"recoil energy {recoil[i]:.4f} eV")
    print(f"  largest loss reachable by the beam {max_loss[i]:.0f} eV")
    print(f"  total strength {full[i].sum():.5f}; "
          f"with Pauli blocking {blocked[i].sum():.5f}")
    print(f"  L=1 part {dipole[i]:.4f}; from density "
          f"{dipole_density[i]:.4f}; to bound levels {to_bound[i]:.3f}")
print("Shell strengths with Pauli blocking (electrons)")
for s, (name, _, _, occ) in enumerate(shells):
    print(f"  {name}: occupation {occ}, at {q_nm[0]:.0f} nm^-1 "
          f"{blocked[0, s]:.3f}, at {q_nm[-1]:.0f} nm^-1 "
          f"{blocked[-1, s]:.3f}")
print(f"Leading relativistic kinetic-energy shift of the sum, q-independent: {shift_core:.4f}")
print(f"Leading relativistic kinetic-energy shift, extra at {q_nm[-1]:.0f} nm^-1: "
      f"{shift_q[-1]:.4f}")
print("all good")
```

Printed output:

```
TWO ELECTRONS IN A WELL (model, atomic units)
q=0.5, repulsion=0.0: sum=2.000000, <rho^+ rho>=3.7690
q=0.5, repulsion=3.0: sum=2.000000, <rho^+ rho>=3.3557
q=3.0, repulsion=0.0: sum=2.000000, <rho^+ rho>=2.0203
q=3.0, repulsion=3.0: sum=2.000000, <rho^+ rho>=2.0150
One electron, nonlocal potential, q=1.0: sum=0.91959, predicted=0.91959
COPPER ATOM, local exchange-only Kohn-Sham
Electrons: 29; sphere radius: 1.588 nm; highest final l: 80
Total kinetic energy: 44.50 keV
Virial ratio -V/T: 2.0000000
Orbital 1s: 2 electrons, energy -8727.0 eV
Orbital 2s: 2 electrons, energy -1036.4 eV
Orbital 2p: 6 electrons, energy -909.6 eV
Orbital 3s: 2 electrons, energy -109.1 eV
Orbital 3p: 6 electrons, energy -69.7 eV
Orbital 3d: 10 electrons, energy -4.3 eV
Orbital 4s: 1 electrons, energy -3.8 eV
Beam energy: 50 keV; wave number: 1173.3 nm^-1
q = 1 nm^-1 (q a0 = 0.0529)
  angle (loss neglected) 0.85 mrad; recoil energy 0.0381 eV
  largest loss reachable by the beam 81 eV
  total strength 29.00000; with Pauli blocking 29.00000
  L=1 part 28.9697; from density 28.9697; to bound levels 1.076
q = 10 nm^-1 (q a0 = 0.5292)
  angle (loss neglected) 8.52 mrad; recoil energy 3.8100 eV
  largest loss reachable by the beam 811 eV
  total strength 29.00000; with Pauli blocking 29.00000
  L=1 part 26.7935; from density 26.7935; to bound levels 0.370
q = 30 nm^-1 (q a0 = 1.5875)
  angle (loss neglected) 25.57 mrad; recoil energy 34.2898 eV
  largest loss reachable by the beam 2417 eV
  total strength 29.00000; with Pauli blocking 29.00000
  L=1 part 20.0257; from density 20.0257; to bound levels 0.052
q = 100 nm^-1 (q a0 = 5.2918)
  angle (loss neglected) 85.26 mrad; recoil energy 380.9982 eV
  largest loss reachable by the beam 7851 eV
  total strength 29.00000; with Pauli blocking 29.00000
  L=1 part 9.9526; from density 9.9526; to bound levels 0.007
Shell strengths with Pauli blocking (electrons)
  1s: occupation 2, at 1 nm^-1 1.297, at 100 nm^-1 1.352
  2s: occupation 2, at 1 nm^-1 1.394, at 100 nm^-1 1.612
  2p: occupation 6, at 1 nm^-1 5.672, at 100 nm^-1 6.137
  3s: occupation 2, at 1 nm^-1 1.050, at 100 nm^-1 1.997
  3p: occupation 6, at 1 nm^-1 3.629, at 100 nm^-1 6.243
  3d: occupation 10, at 1 nm^-1 14.893, at 100 nm^-1 10.656
  4s: occupation 1, at 1 nm^-1 1.065, at 100 nm^-1 1.002
Leading relativistic kinetic-energy shift of the sum, q-independent: -0.1451
Leading relativistic kinetic-energy shift, extra at 100 nm^-1: -0.0108
all good
```
